# Why a broad conductance peak does not prove surface-potential fluctuations

**Q:** I measured a p-type silicon capacitor with a 10 nm oxide, biased into depletion. After removing the oxide capacitance I plotted $G_p/\omega$ against frequency. The peak is 2.29 decades wide at half height, but traps spread uniformly in energy with a single capture cross section should give 1.46. So the band bending must vary across the interface. A standard deviation of 40 mV fits the curve, and I take that as proof of charge fluctuations.

**A:** Before deciding what the width proves, let us see which property of the interface enters the spectrum. Take a trap level with hole occupancy $h$ that exchanges holes with the valence band and nothing with the conduction band. With capture coefficient $c=v\sigma$ (thermal speed times cross section), surface hole density $p_s$ and emission rate $e$,

$$\frac{dh}{dt}=c\,p_s(1-h)-e\,h .$$

At equilibrium the right side vanishes, so $e=c\,p_s(1-h_0)/h_0$ and therefore $c\,p_s+e=c\,p_s/h_0$. Now add a small signal $\delta\psi\,e^{i\omega t}$ to the band bending $\psi$. Since $p_s=N_A e^{-q\psi/kT}$, we have $\delta p=-p_s\,q\,\delta\psi/kT$. The emission rate does not change, and to first order

$$i\omega\,\delta h=-c\,p_s(1-h_0)\frac{q\,\delta\psi}{kT}-\frac{c\,p_s}{h_0}\,\delta h .$$

Define $\tau=1/(c\,p_s)$, multiply by $\tau h_0$ and collect $\delta h$:

$$\delta h=-\frac{q\,\delta\psi}{kT}\,\frac{h_0(1-h_0)}{1+i\omega\tau h_0}.$$

More bending means fewer trapped holes, hence less positive charge. The trap capacitance, minus the charge change per unit $\delta\psi$, is therefore positive at low frequency.

**Q:** That is one level. I have a continuum.

**A:** Let $D$ be the uniform density per area and per eV, with energies in eV, so that $qD$ is a capacitance per area. The equilibrium occupancy is $h_0=1/[1+e^{(E_F-E)/kT}]$, so $dh_0=h_0(1-h_0)\,dE/kT$. The energy integral becomes an integral over occupancy, provided the levels that respond lie well inside the gap:

$$C_{it}=qD\int_0^1\frac{dh}{1+i\omega\tau h}=qD\,\frac{\ln(1+i\omega\tau)}{i\omega\tau}.$$

Use $\ln(1+ix)=\tfrac12\ln(1+x^2)+i\arctan x$ with $x=\omega\tau$, and divide by $ix$:

$$C_{it}=qD\left[\frac{\arctan x}{x}-i\,\frac{\ln(1+x^2)}{2x}\right].$$

The admittance is $i\omega C_{it}$, so $G_p/\omega=-\mathrm{Im}\,C_{it}=qD\ln(1+x^2)/(2x)$. As a test, the nonlinear rate equation was integrated in time at $\omega\tau=2$ with a signal of $10^{-3}kT/q$. It reproduced the complex $C_{it}$ to $2\times10^{-6}$ of $qD$.

**Q:** Good, that is my narrow peak. Then I average it over patches with different $\psi$.

**A:** Look at what the average acts on. The formula contains $\psi$ only through

$$\ln\tau=\frac{q\psi}{kT}-\ln\sigma-\ln(vN_A).$$

If $\psi$ is Gaussian with standard deviation $\sigma_\psi$ and $\sigma$ is fixed, $\ln\tau$ is Gaussian with standard deviation $s=q\sigma_\psi/kT$. Now make $\psi$ the same everywhere and let $\ln\sigma$ be Gaussian with standard deviation $s$, independent of trap energy. Then $\ln\tau$ has the same Gaussian distribution again. The minus sign does not matter, because a Gaussian is symmetric about its median. If all traps feel the same small signal, so that their admittances add in parallel, both cases give

$$\frac{G_p}{\omega}=qD\int K(\omega\tau)\,P(\ln\tau)\,d\ln\tau,\qquad K(x)=\frac{\ln(1+x^2)}{2x},$$

with the same $P$. The trap capacitance is the same too, with $\arctan x/x$ in place of $K$.

**Q:** How large a spread of cross sections would my 40 mV require?

**A:** At 300 K, $kT/q=25.85$ mV, so $s=40/25.85=1.547$. One standard deviation is a factor $e^{1.547}=4.7$ in cross section, or 0.67 decades. For numbers take $N_A=10^{16}\ \mathrm{cm^{-3}}$, $v=10^7$ cm/s, a median cross section of $10^{-15}\ \mathrm{cm^2}$, mean bending 0.25 V and $D=10^{11}\ \mathrm{cm^{-2}\,eV^{-1}}$. The median time is

$$\tau_0=\frac{e^{0.25/0.02585}}{10^7\times10^{-15}\times10^{16}}\ \mathrm{s}=158\ \mu\mathrm{s}.$$

The values of $G_p/\omega$ in nF/cm² are:

| $f$ (Hz) | 40 mV fluctuations | cross-section spread | no spread |
|---|---|---|---|
| 100 | 1.548 | 1.548 | 0.793 |
| 2154 | 4.370 | 4.370 | 6.435 |
| 46416 | 1.898 | 1.898 | 1.329 |

The first spectrum was summed over patches and individual trap energies, the second integrated over the quantiles of the cross-section distribution. From 10 Hz to 1 MHz they differ by at most $4\times10^{-9}$ of the peak. Both peak at $\omega\tau_0=2.35$, which is $2.35/(2\pi\times158.4\ \mu\mathrm{s})=2.36$ kHz.

**Q:** Perhaps a better measurement at this bias, with more frequencies and less noise, would separate them.

**A:** Within this model it would determine $D$ and $P(\ln\tau)$ better, and nothing beyond them. In the variable $\ln\omega$ the spectrum is a convolution, so its Fourier transform is $qD\,\hat K(k)$ times the transform of $P$ taken at $-k$ (because $\ln\omega$ and $\ln\tau$ enter $K$ as a sum), where

$$\hat K(k)=\int_0^\infty\frac{\ln(1+x^2)}{2}\,x^{ik-2}\,dx .$$

Integrate by parts. The boundary terms vanish, because $\ln(1+x^2)/x\to0$ at both ends, and

$$\hat K(k)=\frac{1}{1-ik}\int_0^\infty\frac{x^{ik}}{1+x^2}\,dx=\frac{\pi}{2(1-ik)\cosh(\pi k/2)} .$$

The last integral follows from $t=x^2$ and the standard result $\int_0^\infty t^{a-1}/(1+t)\,dt=\pi/\sin\pi a$ with $a=(1+ik)/2$. $\hat K$ has no zero at real $k$, so ideal data fix $P$. Its decay at large $k$ is why noise hides fine detail. But $P$ carries no label saying whether $\psi$ or $\sigma$ produced it.

Both may also act together. If they are independent, their variances add: $s^2=(q\sigma_\psi/kT)^2+s_\sigma^2$, where $s_\sigma$ is the cross-section part. A fluctuation of 24 mV ($0.928$) with $s_\sigma=1.238$ gives $\sqrt{0.862+1.532}=1.547$, your width again.

**Q:** Then is my value of $D$ in doubt as well?

**A:** Not on this account. $P$ is normalized, so setting $k=0$ gives

$$\int_{-\infty}^{\infty}\frac{G_p}{\omega}\,d\ln\omega=\frac{\pi}{2}\,qD,$$

whatever spreads $\tau$. The peak height does need the width: it is $0.402\,qD$ without spread and $0.273\,qD$ with yours. Using the first factor on your peak would give $0.273/0.402=0.68$ of the true $D$.

What is in doubt is the charge. Take patches much wider than the depletion layer, which is 170 nm thick here. At fixed gate voltage, an extra interface charge $\delta Q$ is balanced by changes in the oxide, depletion and trap charges, so $\delta Q=(C_{ox}+C_D+qD)\,\delta\psi$. Here that is $(345.3+60.8+16.0)\ \mathrm{nF/cm^2}\times0.040\ \mathrm V=1.69\times10^{-8}\ \mathrm{C/cm^2}$, or $1.05\times10^{11}$ elementary charges per cm². Narrower patches need more charge for the same bending, about 2.5 times as much at a lateral period of 100 nm. If cross sections cause the whole width, the true fluctuation is zero.

**Q:** Your argument used a uniform $D$. Mine probably rises toward the valence band.

**A:** A purely exponential slope does not rescue the inference. Measure $E$ from the local valence band edge and let $D(E)=D_0e^{(E-E_{F0})/E_0}$, where $E_{F0}$ is the Fermi level at mean bending. In a patch with $u=q(\psi-\bar\psi)/kT$, the Fermi level is $E_{F0}+kTu$. Writing $E=E_{F0}+kTu-kTy$ and $\lambda=kT/E_0$ gives $D=D_0e^{\lambda u}e^{-\lambda y}$. The integral over $y$ has the same form in every patch and converges for $|\lambda|<1$. The factor $e^{\lambda u}$ joins the Gaussian weight:

$$e^{\lambda u-u^2/2s^2}=e^{\lambda^2s^2/2}\,e^{-(u-\lambda s^2)^2/2s^2}.$$

The Gaussian keeps its width $s$. The factor $e^{-\lambda y}$ broadens the kernel itself, for both causes alike: at $E_0=-0.10$ eV the peak is 1.64 decades wide without spread and 2.42 with 40 mV, so matching that width with the uniform formula would give $s=1.71$ instead of 1.55. Since $\ln\tau=\ln\tau_0+u$, a cross-section spread in the same $D(E)$ gives the same spectrum if its median time is multiplied by $e^{\lambda s^2}$ and its amplitude by $e^{\lambda^2s^2/2}$. For $E_0=-0.10$ eV these factors are 0.54 and 1.08.

A structured density is different, because fluctuating patches bring different parts of it to the Fermi level. I added to the uniform $D$ a Gaussian band of height $5D$ and standard deviation 0.02 eV, centred 0.08 eV above $E_{F0}$. The two mechanisms then differed by up to 29% of the peak. After a least-squares refit of amplitude, median and width of the cross-section spread in that same density, 4.5% remained (3.9% if the largest deviation is minimised instead). The band lies only 0.03 eV below midgap; including electron exchange gives about 30% and 5%. Shape can therefore reject a lognormal spread when $D(E)$ is known separately and the data are good enough. This does not exclude other distributions of cross section.

**Q:** Would changing the bias settle it?

**A:** For your oxide it is a weak lever as long as hole exchange dominates. With the charge fluctuation held fixed, $\sigma_\psi=\sigma_Q/(C_{ox}+C_D+qD)$. More bending lowers $C_D$ and raises $\sigma_\psi$, but $C_{ox}$ dominates the sum. From 0.15 to 0.25 V the predicted width grows only from 2.23 to 2.29 decades. A cross-section spread that itself varied with energy could imitate so small a change.

Closer to midgap, which is reached at 0.36 V, the hole-only formula fails. The most strongly bent patches then exchange electrons too, and the effect depends on how electrons are supplied. With equal cross sections for both carriers and an outside source that lets the electron density follow the signal, as in a gated diode, the slow traps speed up and 40 mV fluctuations give only about 2.0 decades at 0.30 V. In a plain capacitor, where the electrons come only from the traps themselves, the width stays near 2.3 decades, against 2.25 for the cross-section spread. Data there need a two-carrier model with the right electron supply.

**Q:** And cooling?

**A:** Cooling is stronger. At 250 K, with the same mean bending and charge fluctuation, $s$ rises to 1.86 and the width from 2.29 to 2.54 decades. A temperature-independent cross-section spread would stay at 2.29. If the median cross section is also unchanged, the peak moves to about 320 Hz, still measurable.

Yet even widening on cooling is not proof. Suppose capture is thermally activated, $\sigma=\sigma_\infty e^{-E_b/kT}$, with Gaussian barriers $E_b$ of standard deviation $\sigma_E$. Then $\ln\sigma$ has standard deviation $\sigma_E/kT$, which also grows as $1/T$. A 40 meV spread of barriers does what 40 mV of fixed potential fluctuation does. A constant width would count against potential fluctuations as the main cause; a growing width leaves both open. To claim fluctuations you need separate evidence about the potential or about the capture kinetics.

**Q:** Real patches are not ideal parallel elements. Does that give the potential away?

**A:** Large patches each have their own oxide and depletion capacitance, so the small signal at the surface differs between them. Solving that network for your numbers and removing $C_{ox}$ in the usual way changes the spectrum by up to 1.8% of the peak. A cross-section spread refitted to the result, with $s=1.540$ and a median time 6% longer, leaves 0.16%. To use this difference you would need data and a model good to that level.

The other parameters are rough typical values for Si/SiO₂, although $D=10^{11}\ \mathrm{cm^{-2}\,eV^{-1}}$ is high for a well hydrogen-annealed interface, where about $10^{10}$ near midgap is typical. Real state densities are not strictly uniform, and the two densities above show when that matters. Minority carriers were left out. At 0.25 V mean bending, including them with equal cross sections and an electron density that follows the signal raises $G_p$ by about 0.7% at the peak and 2% at a tenth of the peak frequency, but lowers it by about 14% at a hundredth. With no outside electron supply the changes are smaller, at most 1.5% at a tenth and 6% at a hundredth. Either way the lowest frequencies call for a two-carrier model. The oxide field from depletion and trap charge is 0.09 MV/cm, far below breakdown at roughly 10 MV/cm, and tunnelling through 10 nm is negligible. The numerical output gives the remaining values.

**Q:** Then my report should say that the time constants have a logarithmic spread of 1.55, and that 40 mV is what this means if every trap has the same cross section.

**A:** Yes. The first part is the result of the fit, within the uniform-density, parallel-trap model. The second is an assumption about its cause.

## Calculated quantities

```
Inputs: T 300 K, N_A 1e+16 cm^-3, D 1e+11 cm^-2 eV^-1
Inputs: oxide 10 nm, median sigma 1e-15 cm^2
Inputs: band bending 0.25 V, sigma_psi 40 mV
Inputs: hole speed 1e+07 cm/s, Nv 3e+19, ni 1e+10 cm^-3
kT/q 25.852 mV; median tau 158.4 us
C_ox 345.3, C_D 60.84, qD 16.022 nF/cm^2
Equivalent log-spread s 1.5473 = 0.6720 decades
Cross-section factor per standard deviation 4.699
Rate-equation check at omega tau = 2: error 2.1e-06 (of qD)
f (Hz) | G_p/omega (nF/cm^2): potential, cross section, no spread
       100.0   1.54802   1.54802   0.79347
       464.2   3.31079   3.31079   3.35468
      2154.4   4.36992   4.36992   6.43473
     10000.0   3.55058   3.55058   3.70687
     46415.9   1.89758   1.89758   1.32928
    215443.5   0.74471   0.74471   0.40105
   1000000.0   0.24046   0.24046   0.11111
Largest conductance difference / peak 4.0e-09
Largest trap-capacitance difference / qD 6.9e-08
No spread: peak omega tau 1.9803, height/qD 0.4024, FWHM 1.457 decades
Spread: peak omega tau 2.3489, height/qD 0.2730, FWHM 2.288 decades
Spread: peak frequency 2.360 kHz
Area over ln omega / qD 1.570796 (pi/2 = 1.570796)
Mixed causes: 24 mV with cross-section s 1.2378
Exponential D, E0 -0.10 eV: tau factor 0.5385, amplitude 1.0833
Exponential D: remaining difference / peak 4.6e-09
Trap band: 5 D high, 0.08 eV above Fermi level, width sigma 0.02 eV
Trap band: difference 29.31 %, after refit 4.49 % of peak
Charge fluctuation inferred if potential is blamed 1.054e+11 q/cm^2
Band-bending shift for +/- that charge 40.24 / 39.72 mV
Potential cause, bending 0.15 V: s 1.4751, FWHM 2.231 decades
Potential cause, bending 0.35 V: s 1.5857, FWHM 2.319 decades
Potential cause at 250 K: s 1.8592, FWHM 2.543 decades, peak 318.7 Hz
Barrier spread that mimics this cooling law 40 meV
Patch network: difference 1.77 %, after refit 0.16 % of peak
Patch network refit: D factor 1.0001, tau factor 1.0617, s 1.5403
Midgap bending 0.3572 V; area beyond it 0.369 %
Their share of G_p: at peak 0.037 %, at a tenth of peak f 0.36 %
Degeneracy measure N_A/Nv 3.3e-04
Oxide field from semiconductor and trap charge 0.091 MV/cm
log10 tunnelling factor (3 eV barrier, 0.4 m_e) -48.7
```
